**Arrhenius slope and operating barrier of a magnetic bit**

For a reversal time τ = τ0 exp[E(T)/kT] with barrier E = E0 − bT, the Arrhenius slope is E0 and the fitted attempt frequency is (1/τ0) exp(b/k); here T is temperature, k the Boltzmann constant and τ0 the attempt time. The program computes macrospin reversal times from a Fokker–Planck first-passage integral, which it compares with an eigenvalue calculation. It asserts that the Arrhenius fit to these times gives E0 plus the predicted shift from the temperature-dependent attempt frequency. Further assertions cover the slope as an energy difference, a curved barrier, bit-to-bit spread, a stray field and the stability of uniform reversal when demagnetization is treated as local. Non-local magnetostatics raises the exchange stiffness needed by the 30 nm disc to about 16 pJ/m, slightly above the 15 pJ/m taken, so at 358 K the uniform rotation assumed here is not strictly stable at its saddle. In the constant-τ0 example the slope is 2.20 eV, while the barrier at 358 K is 1.484 eV. Combining that slope with τ0 = 1 ns overstates retention by a factor of 1.2 × 10¹⁰, whereas the whole fitted line reproduces it. For the curved barrier, the whole line overestimates retention at 358 K by a factor of 1.6.

## Verification by program

```python
"""
Result under test: if a magnetic bit reverses in a mean time
    tau = tau0 * exp(E(T)/kT)   with   E(T) = E0 - b*T,
an Arrhenius plot is straight, its slope is E0 (not E at the temperature of
use), and the fitted attempt frequency is (1/tau0)*exp(b/k).
For a general barrier the slope is E - T dE/dT.

Symbols: E barrier (eV), T temperature (K), k Boltzmann constant (eV/K),
b fall of the barrier per kelvin (eV/K), tau0 attempt time (s),
Delta = E/kT, f0 attempt frequency of a uniaxial macrospin (1/s).
Device values are rough typical ones for a CoFeB/MgO free layer.
"""
import numpy as np
from numpy.polynomial import legendre, hermite_e
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import jnp_zeros

e_charge = const.e
k = const.k / const.e
gamma = const.physical_constants["electron gyromag. ratio"][0]
year = const.Julian_year

# ---------------- inputs ----------------
E0, b, tau0 = 2.2, 2.0e-3, 1.0e-9
T_use = 358.0
T_bake = np.array([440.0, 460.0, 480.0, 500.0, 520.0])
T_mid = 480.0
diameter, thickness = 30e-9, 2e-9
Ms, damping = 1.0e6, 0.01
exchange = 15e-12
stray_field = 10e-3
spread = 0.05
n_bits = 2**30
volume = np.pi * diameter**2 / 4 * thickness
moment = Ms * volume


def barrier(T):
    return E0 - b * T


def arrhenius_fit(T, times):
    """Slope (eV) and intercept of ln(time) against 1/kT."""
    return np.polyfit(1 / (k * T), np.log(times), 1)


# ------- macrospin reversal time from the Fokker-Planck equation -------
nodes, weights = legendre.leggauss(160)
u01, w01 = (nodes + 1) / 2, weights / 2


def passage_integral(Delta):
    """Mean first-passage time pole -> equator, in units of 2*tau_N.

    With x = cos(angle), inner variable y = x + (1-x)*s, 0 < s < 1.
    """
    x = u01[:, None]
    y = x + (1 - x) * u01[None, :]
    return w01 @ (np.exp(Delta * (y**2 - x**2)) / (1 + x)) @ w01


def reversal_time(T, E):
    """Escape time from one well; half the arrivals at the top return."""
    tau_N = moment * (1 + damping**2) / (2 * damping * gamma * const.k * T)
    return 2 * (2 * tau_N * passage_integral(E / (k * T)))


def attempt_frequency(T, E):
    """High-barrier attempt frequency of the uniaxial macrospin."""
    B_aniso = 2 * E * e_charge / moment
    return (damping * gamma / (1 + damping**2) * B_aniso
            * np.sqrt(E / (np.pi * k * T)))


# Test: passage time against the slowest odd Fokker-Planck eigenvalue.
Delta_test = 12.0
xq, wq = legendre.leggauss(200)
orders = range(1, 60, 2)
P = np.array([legendre.Legendre.basis(n)(xq) * np.sqrt(n + 0.5)
              for n in orders])
dP = np.array([legendre.Legendre.basis(n).deriv()(xq) * np.sqrt(n + 0.5)
               for n in orders])
boltz = wq * np.exp(Delta_test * (xq**2 - 1))
stiff = (dP * boltz * (1 - xq**2)) @ dP.T
mass = (P * boltz) @ P.T
slowest = eigh(stiff, mass, eigvals_only=True)[0]
# The two differ by about one relaxation time inside the well.
assert abs(slowest * passage_integral(Delta_test) - 1) < 1e-2

# Test: fit reversal times that contain no Arrhenius assumption.
fp_times = np.array([reversal_time(T, barrier(T)) for T in T_bake])
fp_slope, fp_icpt = arrhenius_fit(T_bake, fp_times)
f0_bake = attempt_frequency(T_bake, barrier(T_bake))
pure_slope, pure_icpt = arrhenius_fit(T_bake, fp_times * f0_bake)
# High-barrier corrections are of order E0/Delta^2 and a few/Delta.
assert abs(pure_slope - E0) < 0.01
assert abs(pure_icpt + b / k) < 0.2
dT = 0.5
dlnf = (np.log(attempt_frequency(T_mid + dT, barrier(T_mid + dT)))
        - np.log(attempt_frequency(T_mid - dT, barrier(T_mid - dT))))
f0_shift = k * T_mid * T_mid * dlnf / (2 * dT)
assert abs(fp_slope - (E0 + f0_shift)) < 0.01
assert fp_slope - barrier(T_use) > 0.5

# Test: the whole fitted line predicts retention, slope plus ordinary f0 fails.
fp_use = reversal_time(T_use, barrier(T_use))
fp_line_ratio = np.exp(fp_icpt + fp_slope / (k * T_use)) / fp_use
f0_use = attempt_frequency(T_use, barrier(T_use))
fp_wrong_ratio = np.exp(fp_slope / (k * T_use)) / f0_use / fp_use
assert abs(np.log(fp_line_ratio)) < 0.3
assert fp_wrong_ratio > 1e6

# ------- Test: slope is the energy difference, fall is the entropy -------
yg = np.linspace(-30, 30, 12001)


def free_and_mean(potential, T):
    p = np.exp(-potential / T)
    return -T * np.log(p.sum() * (yg[1] - yg[0])), (p * potential).sum() / p.sum()


well = 0.5 * yg**2
soft_saddle = 5.0 + 0.2 * yg**2 + 0.05 * yg**4
harmonic_saddle = 5.0 + 0.2 * yg**2


def free_barrier(saddle, T):
    return free_and_mean(saddle, T)[0] - free_and_mean(well, T)[0]


h = 1e-3
slope_F = (free_barrier(soft_saddle, 1 + h)
           - free_barrier(soft_saddle, 1 - h)) / (2 * h)
energy_gap = free_and_mean(soft_saddle, 1.0)[1] - free_and_mean(well, 1.0)[1]
assert abs(free_barrier(soft_saddle, 1.0) - slope_F - energy_gap) < 1e-5
for T_red in (0.5, 1.0, 2.0):
    linear = 5.0 - T_red * 0.5 * np.log(1.0 / 0.4)
    assert abs(free_barrier(harmonic_saddle, T_red) - linear) < 1e-8
ratio_100 = np.exp(-2 * b / k / 100)

# ---------------- worked example with constant tau0 ----------------
bake_times = tau0 * np.exp(barrier(T_bake) / (k * T_bake))
slope, icpt = arrhenius_fit(T_bake, bake_times)
fit_time = np.exp(icpt)
true_tau = tau0 * np.exp(barrier(T_use) / (k * T_use))
line_tau = np.exp(icpt + slope / (k * T_use))
wrong_tau = tau0 * np.exp(slope / (k * T_use))
ten_years = 10 * year
true_flips = -n_bits * np.expm1(-ten_years / true_tau)
wrong_flips = -n_bits * np.expm1(-ten_years / wrong_tau)
recovered = k * T_use * np.log(line_tau / tau0)

# ------- curved barrier A - C*T^1.5 touching the linear one at T_mid -------
C = b / (1.5 * np.sqrt(T_mid))
A = barrier(T_mid) + C * T_mid**1.5


def curved(T):
    return A - C * T**1.5


curved_times = tau0 * np.exp(curved(T_bake) / (k * T_bake))
c_slope, c_icpt = arrhenius_fit(T_bake, curved_times)
c_resid = np.max(np.abs(np.log(curved_times) - c_icpt
                        - c_slope / (k * T_bake)))
c_line = np.exp(c_icpt + c_slope / (k * T_use))
c_ratio = c_line / (tau0 * np.exp(curved(T_use) / (k * T_use)))
tangent_intercept = curved(T_mid) + T_mid * 1.5 * C * np.sqrt(T_mid)
assert abs(c_slope - tangent_intercept) < 0.01
assert c_slope - A > 0.2 and c_resid < 0.05

# ------- bit-to-bit spread: early mean flip rate of an array -------
xi, wh = hermite_e.hermegauss(60)
wh = wh / wh.sum()


def mean_rate(T):
    return wh @ np.exp(-(1 + spread * xi) * barrier(T) / (k * T)) / tau0


s_slope, s_icpt = arrhenius_fit(T_bake, 1 / np.array([mean_rate(T) for T in T_bake]))
Delta_bake = np.mean(barrier(T_bake) / (k * T_bake))
assert abs(s_slope - E0 * (1 - spread**2 * Delta_bake)) < 0.01
s_factor = mean_rate(T_use) * true_tau
Delta_use = barrier(T_use) / (k * T_use)
assert abs(np.log(s_factor) - (spread * Delta_use)**2 / 2) < 1e-6

# ------- stray field opposing the stored state -------
angle = np.linspace(0, np.pi, 200001)
landscape = (barrier(T_use) * np.sin(angle)**2
             + moment * stray_field / e_charge * np.cos(angle))
field_barrier = landscape.max() - landscape[0]
B_aniso = 2 * barrier(T_use) * e_charge / moment
assert abs(field_barrier
           - barrier(T_use) * (1 - stray_field / B_aniso)**2) < 1e-6

# ------- uniform saddle, demagnetization treated as local -------
# In this approximation it is stable if exchange * q^2 exceeds K.
# Non-local magnetostatics raises the stiffness needed to about 16 pJ/m,
# above the value taken, so the assertion below doesn't prove stability.
n_r = 300
dr = 1.0 / n_r
r = (np.arange(n_r) + 0.5) * dr
face = np.arange(n_r + 1) * dr
outer = face[1:].copy()
outer[-1] = 0.0
diag = (face[:-1] + outer) / (dr**2 * r) + 1 / r**2
off = -face[1:-1] / (dr**2 * np.sqrt(r[:-1] * r[1:]))
q_grid = np.sqrt(eigh_tridiagonal(diag, off, eigvals_only=True,
                                  select="i", select_range=(0, 0))[0])
q_disc = jnp_zeros(1, 1)[0]
assert abs(q_grid - q_disc) < 1e-3
K_use = barrier(T_use) * e_charge / volume
exchange_min = K_use / (2 * q_disc / diameter)**2
assert exchange > exchange_min
quantum_ratio = const.hbar * gamma * B_aniso / (const.k * T_use)

# ---------------- output ----------------
print(f"E0 = {E0:.3f} eV, b = {b*1e3:.2f} meV/K, tau0 = {tau0*1e9:.1f} ns")
print(f"diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.0f} nm")
print(f"magnetization {Ms/1e3:.0f} kA/m, damping {damping}")
print("Bake: T (K), barrier (eV), Delta, reversal time (s)")
for T, t in zip(T_bake, bake_times):
    print(f"  {T:.0f}  {barrier(T):.3f}  {barrier(T)/(k*T):.2f}  {t:.3e}")
print(f"Fitted slope: {slope:.4f} eV")
print(f"Fitted attempt time: {fit_time:.3e} s")
print(f"Fitted attempt frequency: {1/fit_time:.3e} 1/s")
print(f"b/k = {b/k:.3f}, exp(b/k) = {np.exp(b/k):.3e}")
print(f"Temperature of use: {T_use:.0f} K, kT = {k*T_use:.5f} eV")
print(f"True barrier in use: {barrier(T_use):.4f} eV")
print(f"True Delta in use: {Delta_use:.2f}")
print(f"Delta if slope is taken as barrier: {slope/(k*T_use):.2f}")
print(f"True retention: {true_tau:.3e} s = {true_tau/year:.3e} years")
print(f"Whole fitted line: {line_tau/year:.3e} years")
print(f"Slope with tau0: {wrong_tau/year:.3e} years")
print(f"Array size: {n_bits} bits")
print(f"Flips in 10 years, true: {true_flips:.3e}")
print(f"Flips in 10 years, slope with tau0: {wrong_flips:.3e}")
print(f"Barrier recovered from line and tau0: {recovered:.4f} eV")
print(f"Its error for tenfold error in tau0: {k*T_use*np.log(10):.4f} eV")
print(f"Saddle/well stiffness ratio, 100 coordinates: {ratio_100:.3f}")
print("Fokker-Planck macrospin:")
print(f"  f0 in use: {f0_use:.3e} 1/s")
print(f"  f0 at {T_mid:.0f} K: {attempt_frequency(T_mid, barrier(T_mid)):.3e} 1/s")
print(f"  fitted slope: {fp_slope:.4f} eV")
print(f"  predicted shift from f0(T): {f0_shift:.4f} eV")
print(f"  slope after dividing out f0: {pure_slope:.4f} eV")
print(f"  intercept after dividing out f0: {pure_icpt:.3f}")
print(f"  fitted attempt frequency: {np.exp(-fp_icpt):.3e} 1/s")
print(f"  line/true retention in use: {fp_line_ratio:.3f}")
print(f"  (slope with f0)/true retention: {fp_wrong_ratio:.3e}")
print("Curved barrier (T^1.5 law):")
print(f"  true barrier at 0 K: {A:.4f} eV")
print(f"  barrier in use: {curved(T_use):.4f} eV")
print(f"  fitted slope: {c_slope:.4f} eV")
print(f"  largest misfit in ln(time): {c_resid:.4f}")
print(f"  line/true retention in use: {c_ratio:.3f}")
print(f"Bit spread {spread*100:.0f} %: fitted slope {s_slope:.4f} eV")
print(f"  early flip rate in use multiplied by {s_factor:.2f}")
print(f"Anisotropy field in use: {B_aniso*1e3:.1f} mT")
print(f"Barrier with {stray_field*1e3:.0f} mT stray field: {field_barrier:.4f} eV")
print(f"Exchange stiffness taken: {exchange*1e12:.1f} pJ/m")
print(f"Needed for uniform saddle, local demagnetization only: {exchange_min*1e12:.2f} pJ/m")
print(f"Precession quantum / kT: {quantum_ratio:.2e}")
print("PASS")
```

It prints:

```
E0 = 2.200 eV, b = 2.00 meV/K, tau0 = 1.0 ns
diameter 30 nm, thickness 2 nm
magnetization 1000 kA/m, damping 0.01
Bake: T (K), barrier (eV), Delta, reversal time (s)
  440  1.320  34.81  1.316e+06
  460  1.280  32.29  1.056e+05
  480  1.240  29.98  1.046e+04
  500  1.200  27.85  1.246e+03
  520  1.160  25.89  1.748e+02
Fitted slope: 2.2000 eV
Fitted attempt time: 8.326e-20 s
Fitted attempt frequency: 1.201e+19 1/s
b/k = 23.209, exp(b/k) = 1.201e+10
Temperature of use: 358 K, kT = 0.03085 eV
True barrier in use: 1.4840 eV
True Delta in use: 48.10
Delta if slope is taken as barrier: 71.31
True retention: 7.783e+11 s = 2.466e+04 years
Whole fitted line: 2.466e+04 years
Slope with tau0: 2.962e+14 years
Array size: 1073741824 bits
Flips in 10 years, true: 4.353e+05
Flips in 10 years, slope with tau0: 3.625e-05
Barrier recovered from line and tau0: 1.4840 eV
Its error for tenfold error in tau0: 0.0710 eV
Saddle/well stiffness ratio, 100 coordinates: 0.629
Fokker-Planck macrospin:
  f0 in use: 2.317e+09 1/s
  f0 at 480 K: 1.529e+09 1/s
  fitted slope: 2.1291 eV
  predicted shift from f0(T): -0.0687 eV
  slope after dividing out f0: 2.1973 eV
  intercept after dividing out f0: -23.109
  fitted attempt frequency: 3.173e+18 1/s
  line/true retention in use: 0.863
  (slope with f0)/true retention: 1.181e+09
Curved barrier (T^1.5 law):
  true barrier at 0 K: 1.8800 eV
  barrier in use: 1.4678 eV
  fitted slope: 2.1978 eV
  largest misfit in ln(time): 0.0207
  line/true retention in use: 1.628
Bit spread 5 %: fitted slope 2.0330 eV
  early flip rate in use multiplied by 18.04
Anisotropy field in use: 336.4 mT
Barrier with 10 mT stray field: 1.3971 eV
Exchange stiffness taken: 15.0 pJ/m
Needed for uniform saddle, local demagnetization only: 11.16 pJ/m
Precession quantum / kT: 1.26e-03
PASS
```
